\section*{Minimum diffusion-limited time for bottom-only copper filling of a via}

\section*{The problem}

A cylindrical via of depth $H=100\ \mu$m and radius $r=5\ \mu$m in a silicon wafer is to be filled with copper from an acid sulfate bath. Copper deposits on the bottom only, as a flat layer; the side walls are inert. At time $t$ the unfilled depth is $L(t)$, with $L(0)=H$ and $L(T)=0$. The coordinate $x$ runs from the deposit surface ($x=0$) to the mouth ($x=L$).

Cupric ions have diffusivity $D$ and concentration $C(x,t)$, uniform across the via. At the mouth $C=C_0$, so the external boundary layer is neglected. At the deposit $C=C_s(t)\ge 0$. Migration is neglected until part (f). The molar volume of copper metal is $\Omega$, and $\varepsilon=\Omega C_0$ is the volume of metal obtainable from the ions in unit volume of bath.

The rising deposit pushes liquid out of the via. If the partial volume of the dissolved salt is neglected, the liquid moves at the speed of the deposit. Seen from the deposit it is at rest, and ions reach the surface by diffusion alone.

Rough typical data are $C_0=0.90$ mol/L, sulfuric acid at $1.00$ mol/L, $D=5.0\times10^{-6}$ cm$^2$/s $=500\ \mu$m$^2$/s and $\Omega=7.092$ cm$^3$/mol.

\section*{(a) The minimum time}

\textbf{Question.} Assume that the concentration profile is steady at each instant. Find the shortest filling time $T_0$ and the surface condition that gives it.

\textbf{Answer.} A steady profile without sources is linear. The molar flux towards the deposit is therefore
\begin{equation}
J=D\,\frac{C_0-C_s}{L}.
\end{equation}
Each mole adds a volume $\Omega$ of metal, so the deposit rises at speed $\Omega J$ and the unfilled depth shrinks at the same speed:
\begin{equation}
-\frac{dL}{dt}=\Omega D\,\frac{C_0-C_s}{L}.
\end{equation}
Multiply by $L$ and integrate from $t=0$ to $T$. The left side is $-\int_H^0 L\,dL=H^2/2$, hence
\begin{equation}
\frac{H^2}{2}=\Omega D C_0T-\Omega D\int_0^T C_s\,dt .
\end{equation}
Division by $\Omega DC_0$ gives
\begin{equation}
T=T_0+\int_0^T\frac{C_s}{C_0}\,dt,\qquad
T_0=\frac{H^2}{2\,\Omega D C_0}=\frac{H^2}{2\varepsilon D}.
\label{T0}
\end{equation}
The integral cannot be negative. Within this model $T_0$ is therefore the minimum, reached when $C_s=0$ throughout the filling, which is growth at the limiting current.

The via radius has cancelled, because the copper required and the area through which it arrives are both proportional to $r^2$. The depth enters twice: a deeper via needs more copper per unit area, and that copper has a longer path. At fixed $D$, $C_0$ and $\Omega$, doubling the depth multiplies the time by four.

The derivation covers bottom-only growth. Other growth shapes are not treated here.

\section*{(b) Numbers and time course}

\textbf{Question.} Evaluate $T_0$, the initial growth speed and the initial current density. When is half the depth filled?

\textbf{Answer.} With $C_0=0.90\times10^{-3}$ mol/cm$^3$,
\begin{align}
\varepsilon&=7.092\times0.90\times10^{-3}=0.00638,\\
T_0&=\frac{(100\ \mu\mathrm m)^2}{2\times0.006383\times500\ \mu\mathrm m^2/\mathrm s}
=1567\ \mathrm s=26.1\ \mathrm{min}.
\end{align}
The initial speed is $v_0=\varepsilon D/H=1.915\ \mu$m/min. The mean speed $H/T_0=2\varepsilon D/H=2v_0$ is $3.83\ \mu$m/min. Two electrons are needed per ion, so with the Faraday constant $F$ the initial current density on the via bottom, for the steady profile, is
\begin{equation}
j_0=\frac{2FDC_0}{H}=86.8\ \mathrm{mA/cm^2}.
\end{equation}

For $C_s=0$, integration only up to time $t$ gives $H^2-L^2=2\varepsilon Dt$. Since $2\varepsilon D=H^2/T_0$,
\begin{equation}
L(t)=H\sqrt{1-t/T_0}.
\end{equation}
Setting $L=H/2$ gives $t=\tfrac34T_0=19.6$ min. The second half takes one third of the time of the first, because its diffusion path is shorter. The speed $\varepsilon D/L$ diverges as $L\to0$; parts (d) and (e) supply what limits it.

For depths of 25, 50, 100 and 200 $\mu$m, equation (\ref{T0}) gives 1.63, 6.53, 26.1 and 104 min.

\section*{(c) Is the steady profile justified?}

\textbf{Question.} The via is initially full of bath at concentration $C_0$. Without assuming a steady profile, bound the filling time, estimate the correction to $T_0$ for $C_s=0$, and decide whether the depth law survives. Assume that copper never redissolves.

\textbf{Answer.} In the frame of the deposit the full problem is
\begin{equation}
\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial x^2}\quad(0<x<L),\qquad
-\frac{dL}{dt}=\Omega D\left.\frac{\partial C}{\partial x}\right|_{0}.
\label{full}
\end{equation}
Define the ion content per unit area $N=\int_0^L C\,dx$ and the moment $M=\int_0^L(L-x)C\,dx$. In $dM/dt$ the moving upper limit contributes nothing, because $L-x$ vanishes there. Thus
\begin{equation}
\frac{dM}{dt}=\frac{dL}{dt}N+D\int_0^L(L-x)\frac{\partial^2C}{\partial x^2}\,dx .
\end{equation}
Integration by parts gives
\begin{equation}
\int_0^L(L-x)\frac{\partial^2C}{\partial x^2}dx
=-L\left.\frac{\partial C}{\partial x}\right|_0+\int_0^L\frac{\partial C}{\partial x}dx
=-L\left.\frac{\partial C}{\partial x}\right|_0+C_0-C_s .
\end{equation}
The growth condition in (\ref{full}) replaces $-D\,\partial C/\partial x|_0$ by $\Omega^{-1}dL/dt$:
\begin{equation}
\frac{dM}{dt}=N\frac{dL}{dt}+\frac{L}{\Omega}\frac{dL}{dt}+D(C_0-C_s).
\end{equation}
Now integrate over the filling. Initially $M=C_0H^2/2$ and finally $M=0$. The first two terms on the right become $-\int_0^HN\,dL$ and $-H^2/(2\Omega)$. Solving for $T$ and using $H^2/(2D)=\varepsilon T_0$,
\begin{equation}
T=T_0-\varepsilon T_0+\frac{1}{DC_0}\int_0^H N\,dL+\int_0^T\frac{C_s}{C_0}\,dt .
\label{identity}
\end{equation}
The last two terms are not negative, so $T\ge(1-\varepsilon)T_0$ for every surface history. Within this model the bath initially in the via can thus shorten the time by at most a fraction $\varepsilon$, here 0.64\,\%. The bound, and the estimate below, rest on neglecting the partial molar volume $V$ of the salt. That volume enters at the same order: for $C_s=0$ and small $\varepsilon$ the relative shift becomes about $-(1+V/\Omega)\,\varepsilon/2$. For copper sulfate at this concentration $V$ can be comparable with $\Omega$, so for a real bath only the order of magnitude of the correction, $\varepsilon$, carries over.

For $C_s=0$ the concentration never exceeds its largest initial and boundary value, $C_0$. Then $N\le C_0L$, the third term is at most $H^2/(2D)=\varepsilon T_0$, and $T\le T_0$. To estimate the correction, note that the profile relaxes in a time of order $H^2/D=20$ s, during which less than 1 $\mu$m of the via fills. In this start-up the current exceeds $j_0$: it diverges as $t^{-1/2}$ for $t\to0$, stays above 200 mA/cm$^2$ for about 1 s, and comes within 1\,\% of $j_0$ after about 11 s. Afterwards the profile is nearly linear and $N\approx C_0L/2$. The third term is then about $H^2/(4D)=\varepsilon T_0/2$, so that
\begin{equation}
T\approx\left(1-\frac{\varepsilon}{2}\right)T_0\qquad(\varepsilon\ll1,\ C_s=0).
\end{equation}
A converged numerical solution of (\ref{full}) gives $T/T_0=0.9968$, a relative shift of $-0.50\,\varepsilon$. With $\varepsilon$ raised artificially to 0.3 it gives $T/T_0=0.868$, inside the bounds 0.7 and 1. The 160-cell values in the output (0.9969, $-0.492$ and 0.870) carry a grid error of about $+\varepsilon/160$ in $T/T_0$.

For the depth law, set $y=x/H$, $\tau=Dt/H^2$, $c=C/C_0$ and $\lambda=L/H$. With $C_s=0$, (\ref{full}) becomes
\begin{equation}
\frac{\partial c}{\partial\tau}=\frac{\partial^2c}{\partial y^2},\qquad
\frac{d\lambda}{d\tau}=-\varepsilon\left.\frac{\partial c}{\partial y}\right|_0,
\end{equation}
with $c=0$ at $y=0$, $c=1$ at $y=\lambda$, and $c=\lambda=1$ initially. The only parameter is $\varepsilon$. The filling time is therefore $T=(H^2/D)\,G(\varepsilon)$ with some function $G$, and the quadratic law holds without the steady-profile assumption. Solutions for the four depths of part (b) have a fitted exponent of 2.0000; since they solve the same scaled problem, this confirms the scaling and adds no independent evidence.

\section*{(d) A resistance in series}

\textbf{Question.} Restore (i) a planar external layer of thickness $\delta$, or (ii) a first-order surface reaction $J=kC_s$. Find the time and its local depth exponent. Then bound the effect of a 20 $\mu$m layer on a single via.

\textbf{Answer.} Use steady profiles again. In case (i), with concentration $C_m$ at the mouth and zero at the deposit, continuity of flux gives
\begin{equation}
J=D\frac{C_0-C_m}{\delta}=D\frac{C_m}{L}.
\end{equation}
Thus $C_0-C_m=J\delta/D$ and $C_m=JL/D$; their sum gives $J=DC_0/(L+\delta)$. In case (ii), $C_s=J/k$ and $C_0-C_s=JL/D$, so $J=DC_0/(L+D/k)$. Both cases add a length $\ell$ to the path, $\ell=\delta$ or $\ell=D/k$:
\begin{equation}
T=\int_0^H\frac{L+\ell}{\varepsilon D}\,dL=\frac{H^2+2H\ell}{2\varepsilon D},
\qquad
\frac{d\ln T}{d\ln H}=\frac{2(H+\ell)}{H+2\ell}.
\end{equation}
The exponent falls from 2 for $\ell\ll H$ to 1 for $\ell\gg H$, where the added resistance sets a constant speed. The speed at the mouth is now finite, $\varepsilon D/\ell$.

For $\ell=20\ \mu$m the time is $26.11\times(1+2\times20/100)=36.6$ min, an increase of 40\,\% over $T_0$, and the local exponent is 1.71. The transient equation with a surface reaction of $D/k=20\ \mu$m gives 36.5 min.

Above a single via the ions converge from all sides, and the planar value is an upper bound: confining the flux to a column above the mouth can only raise the resistance. For a lower bound, let the liquid be perfectly mixed inside a hemisphere of radius $r$ over the mouth and beyond one of radius $\delta$; mixing can only lower the resistance. The via draws $\pi r^2J$ through hemispheres of area $2\pi\rho^2$, so
\begin{equation}
\Delta C=\int_r^\delta\frac{\pi r^2J}{2\pi\rho^2D}\,d\rho
=\frac JD\,\frac r2\left(1-\frac r\delta\right).
\end{equation}
The factor multiplying $J/D$ is the least equivalent length, $2.5\times(1-5/20)=1.9\ \mu$m. The increase over $T_0$ for a single via thus lies between about 4\,\% and 40\,\%. The true value is near the lower end: steady axisymmetric diffusion from the layer into one mouth corresponds to $\ell\approx3.7\ \mu$m, an increase of about 7\,\%.

\section*{(e) A largest usable current density}

\textbf{Question.} The current density on the deposit may not exceed $j_{\max}$. Find the filling time, and evaluate it for 200 mA/cm$^2$.

\textbf{Answer.} Speed and current density are proportional, so the largest speed is $v_{\max}=v_0j_{\max}/j_0$. For $j_{\max}\ge j_0$, diffusion controls the growth until $\varepsilon D/L=v_{\max}$, that is, until
\begin{equation}
L_*=\frac{\varepsilon D}{v_{\max}}=H\frac{j_0}{j_{\max}}=43.4\ \mu\mathrm m .
\end{equation}
The rest grows at constant speed and takes $L_*/v_{\max}=L_*^2/(\varepsilon D)$. Adding the two stages,
\begin{equation}
T=\frac{H^2-L_*^2}{2\varepsilon D}+\frac{L_*^2}{\varepsilon D}
=\frac{H^2+L_*^2}{2\varepsilon D}
=T_0\left[1+\left(\frac{j_0}{j_{\max}}\right)^2\right].
\end{equation}
This is 31.0 min, 19\,\% above $T_0$. Because $j_0\propto1/H$, the length $L_*$ does not depend on $H$: at fixed $j_{\max}$ the cap adds a constant time to the quadratic law.

For $j_{\max}<j_0$ the cap acts from the start. Then $T=H/v_{\max}=2T_0\,j_0/j_{\max}$, which is linear in depth at fixed $j_{\max}$.

\section*{(f) Migration}

\textbf{Question.} Treat the acid as fully dissociated into H$^+$ and SO$_4^{2-}$. By what factor does migration change the limiting flux, and does the depth law survive?

\textbf{Answer.} Let $\phi$ be the potential in units of the thermal voltage, zero at the mouth, and let $p$ and $a$ be the concentrations of H$^+$ and SO$_4^{2-}$. With steady profiles the inert ions carry no flux:
\begin{equation}
p'+p\phi'=0,\quad a'-2a\phi'=0
\quad\Rightarrow\quad p=p_0e^{-\phi},\quad a=a_0e^{2\phi}.
\end{equation}
Here primes denote $d/dx$, $p_0=2.0$ mol/L and $a_0=0.9+1.0=1.9$ mol/L. Neutrality requires $2C=2a-p$. At the deposit $C=0$, so $2a_0e^{2\phi_s}=p_0e^{-\phi_s}$ and $\phi_s=\tfrac13\ln(p_0/2a_0)$. The cupric flux towards the deposit is $J=D(C'+2C\phi')$. It is independent of $x$, and integration over the column gives
\begin{align}
\frac{JL}{D}&=C_0+\int_{\phi_s}^0\left(2a_0e^{2\phi}-p_0e^{-\phi}\right)d\phi\nonumber\\
&=C_0+a_0\left(1-e^{2\phi_s}\right)+p_0\left(1-e^{-\phi_s}\right)\equiv mC_0 .
\end{align}
For this bath $m=1.20$. Since $m$ does not contain $L$, the time is $T_0/m=21.7$ min, 17\,\% below $T_0$, and the quadratic law remains.

Without acid, $a_0=C_0$ and $p_0\to0$. Then $e^{2\phi_s}\to0$, and $p_0e^{-\phi_s}=2a_0e^{2\phi_s}\to0$ as well, so $m=2$. With a large excess of acid, $p_0=2(a_0-C_0)$ gives $\phi_s\approx-C_0/(3a_0)$. The last two terms tend to $2C_0/3$ and $-2C_0/3$ and cancel, so $m\to1$. Neglecting migration is thus justified for excess acid, which this bath does not have. The value $m=1.20$ depends strongly on the assumed full dissociation, and in such a bath much of the sulfate is present as HSO$_4^-$. In the opposite limit of complete association, $p_0=0.1$ mol/L and the HSO$_4^-$ concentration is $b_0=1.9$ mol/L with $b=b_0e^{\phi}$. The same steps give $mC_0=C_0+b_0+p_0-2\sqrt{p_0b_0}$, so $m=2.25$ and the time is 11.6 min. For partial association with $pa/b=K$, a quotient $K$ between 1 and 0.1 mol/L puts 50 to 80\,\% of the sulfate in HSO$_4^-$ and gives $m$ between about 1.4 and 1.7. The quadratic law holds in both limits and between them, since $m$ does not contain $L$.

\section*{(g) Comparison with a real via}

\textbf{Question.} Which assumptions matter most for a real through-silicon via?

\textbf{Answer.} A via 10 $\mu$m wide and 100 $\mu$m deep is a realistic size, and the bath data are rough typical values. The least realistic demand is $C_s=0$: deposits grown at the limiting current tend to be rough, so a sound process stays below it. If the bottom current density is held constant at $j_0/2$, part (e) gives $T=4T_0$, about 104 min. If it follows half the local limiting value, $C_s=C_0/2$, equation (\ref{T0}) gives $T=2T_0$, about 52 min. Real walls are also not perfectly inert. Their initial area is $2\pi rH/(\pi r^2)=2H/r=40$ times that of the bottom, so wall growth at 1\,\% of the initial bottom speed would demand 40\,\% as many ions as the bottom does initially. With steady profiles this lowers the initial bottom speed by 20\,\% and lengthens the filling by about 12\,\%. Wall growth at $r/T_0=0.19\ \mu$m/min, a tenth of $v_0$, would close the mouth at $T_0$. Diffusion cannot feed that rate below a depth of about 70 $\mu$m, so the bottom would be starved and a void left. The value of 26 min is therefore a scale for ideal bottom-only growth without migration, not a predicted process time. The corrections above were found one at a time and should not simply be multiplied together. The numerical output below lists the values used.

\section*{Computed values}
\begin{verbatim}
Via depth: 100 um; diameter: 10 um
Copper molar mass: 63.546 g/mol
Copper density: 8.96 g/cm3
Copper molar volume: 7.092 cm3/mol
Cupric concentration: 0.90 mol/L
Sulfuric acid concentration: 1.00 mol/L
Diffusivity: 5.0e-06 cm2/s = 500 um2/s
eps = molar volume * concentration: 0.006383 (no unit)
Ideal minimum time: 1566.7 s = 26.11 min
Initial bottom speed: 1.915 um/min
Mean bottom speed: 3.830 um/min
Initial bottom current density: 86.8 mA/cm2
Time to fill first half of depth: 19.58 min
Depth (um), ideal time (min), transient solution (min):
  25, 1.632, 1.627
  50, 6.528, 6.507
  100, 26.111, 26.029
  200, 104.445, 104.116
Fitted depth exponent, transient: 2.00001 (no unit)
Transient / ideal time at 100 um: 0.99686 (no unit)
Relative shift divided by eps: -0.492 (no unit)
Lower bound 1-eps: 0.99362 (no unit)
Test with enlarged eps = 0.3: ratio 0.8699
External layer thickness: 20 um
Time with planar layer: 36.56 min
Increase with planar layer: 40.0 %
Transient solution, same series length: 36.48 min
Local exponent with this length: 1.714 (no unit)
Least spreading length, single via: 1.875 um
Least increase, single via: 3.75 %
Current cap: 200 mA/cm2
Unfilled depth where cap begins: 43.4 um
Time with current cap: 31.03 min
Increase from current cap: 18.9 %
Migration flux factor: 1.205 (no unit)
Time with migration: 21.67 min
Decrease from migration: 17.0 %
Wall / bottom area ratio: 40 (no unit)
Assumed wall / initial bottom speed: 1 %
Wall / initial bottom ion demand: 40 %
Wall speed closing the via in T0: 0.191 um/min
\end{verbatim}
